# Equal EOT does not guarantee equal short-channel control in 2D transistors: verification in Python

```python
# RESULT UNDER TEST
# In a symmetric double-gate transistor the lateral decay length lam = 1/k obeys
#   sqrt(e_p*e_n) * tan(a*k*t_s/2) * tan(k*t_i) = e_i,   a = sqrt(e_p/e_n),
# and at equal equivalent oxide thickness (EOT) it grows with e_i, because of
# lateral fields inside the insulator.
# t_s: channel thickness; e_p, e_n: its in-plane and out-of-plane permittivity;
# t_i, e_i: thickness and permittivity of each insulator; EOT = t_i*3.9/e_i.
# x runs from source to drain, y from the channel centre to the gate.
# Lengths are in nm, permittivities are relative, potentials are in V.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

T_S, E_P, E_N = 0.65, 15.0, 6.0
E_OX, EOT, LENGTH, TEMP = 3.9, 1.0, 12.0, 300.0
ANISO = np.sqrt(E_P / E_N)
MEAN = np.sqrt(E_P * E_N)
HALF = T_S / 2
FILMS = {"SiO2": 3.9, "Al2O3": 9.0, "HfO2": 20.0, "TiO2": 60.0}


def thickness(e_i):
    return EOT * e_i / E_OX


def decay_length(e_i, t_i):
    """Derived formula: lowest root, written without poles."""
    def mismatch(k):
        s = ANISO * k * HALF
        return (MEAN * np.sin(s) * np.sin(k * t_i)
                - e_i * np.cos(s) * np.cos(k * t_i))
    k_max = min(np.pi / (2 * t_i), np.pi / (2 * ANISO * HALF))
    return 1 / brentq(mismatch, 1e-9, k_max, xtol=1e-14)


def element_matrices(nodes, stiff, mass):
    """Linear finite elements: stiffness and mass matrices."""
    n = len(nodes)
    K, M = np.zeros((n, n)), np.zeros((n, n))
    for j, h in enumerate(np.diff(nodes)):
        K[j:j+2, j:j+2] += stiff[j] / h * np.array([[1, -1], [-1, 1]])
        M[j:j+2, j:j+2] += mass[j] * h / 6 * np.array([[2, 1], [1, 2]])
    return K, M


def transverse(e_i, t_i, lateral=1.0, gap=0.0, n_ins=120):
    """Half cross-section; 'lateral' scales only the insulator's e_x."""
    y = list(np.linspace(0, HALF, 13))
    ey, ex = [E_N] * 12, [E_P] * 12
    if gap > 0:
        y += list(HALF + gap * np.arange(1, 7) / 6)
        ey += [1.0] * 6
        ex += [1.0] * 6
    y += list(HALF + gap + t_i * (np.arange(1, n_ins + 1) / n_ins) ** 2)
    ey += [e_i] * n_ins
    ex += [e_i * lateral] * n_ins
    y = np.array(y)
    K, M = element_matrices(y, ey, ex)
    return y, K, M


def numeric_mode(e_i, t_i, lateral=1.0, gap=0.0):
    """Decay length and mode from the transverse eigenproblem."""
    _, K, M = transverse(e_i, t_i, lateral, gap)
    n = len(K) - 1
    val, vec = eigh(M[:-1, :-1], K[:-1, :-1], subset_by_index=[n-1, n-1])
    return np.sqrt(val[0]), vec[:, 0]


def edge_profile(y, t_i, edge):
    if edge == "linear":
        return np.clip((HALF + t_i - y) / t_i, 0, 1)
    return np.where(y <= HALF + 1e-10, 1.0, 0.0)


def field_solution(e_i, t_i, length, edge, v_drain=1.0, v_gate=0.0,
                   lateral=1.0):
    """Two-dimensional solution; returns x and potential at channel centre.
    The source is at zero potential."""
    y, K, M = transverse(e_i, t_i, lateral, n_ins=60)
    x = np.linspace(0, length, 161)
    ones = np.ones(len(x) - 1)
    Kx, Mx = element_matrices(x, ones, ones)
    A = (sp.kron(sp.csr_matrix(Kx), sp.csr_matrix(M))
         + sp.kron(sp.csr_matrix(Mx), sp.csr_matrix(K))).tocsr()
    h = edge_profile(y, t_i, edge)
    phi = np.zeros((len(x), len(y)))
    phi[:, -1] = v_gate
    phi[0] = v_gate * (1 - h)
    phi[-1] = v_gate * (1 - h) + v_drain * h
    free = np.zeros(phi.shape, bool)
    free[1:-1, :-1] = True
    idx = np.flatnonzero(free.ravel())
    flat = phi.ravel()
    rhs = -(A @ flat)[idx]
    flat[idx] = spsolve(A[idx][:, idx].tocsc(), rhs)
    return x, flat.reshape(phi.shape)[:, 0]


def one_mode_response(e_i, t_i, length, edge):
    """Derived mid-channel response and mode amplitude."""
    k = 1 / decay_length(e_i, t_i)
    top = HALF + t_i

    def f_ch(y):
        return np.cos(ANISO * k * y) / np.cos(ANISO * k * HALF)

    def f_in(y):
        return np.sin(k * (top - y)) / np.sin(k * t_i)
    num = E_P * quad(f_ch, 0, HALF)[0]
    if edge == "linear":
        num += e_i * quad(lambda y: f_in(y) * (top - y) / t_i, HALF, top)[0]
    den = (E_P * quad(lambda y: f_ch(y) ** 2, 0, HALF)[0]
           + e_i * quad(lambda y: f_in(y) ** 2, HALF, top)[0])
    amp = f_ch(0) * num / den
    return amp / (2 * np.cosh(k * length / 2)), amp


lam_e = np.sqrt(E_P * T_S * EOT / (2 * E_OX))
print(f"Channel: t_s = {T_S} nm, e_p = {E_P}, e_n = {E_N} (rough)")
print(f"EOT = {EOT} nm, gate length = {LENGTH} nm, T = {TEMP} K")
print(f"EOT-only decay length = {lam_e:.3f} nm")

# Decay lengths, bounds, and the insulator's share of lateral field energy
lam = {}
for name, e_i in FILMS.items():
    t_i = thickness(e_i)
    lam[name] = decay_length(e_i, t_i)
    num, vec = numeric_mode(e_i, t_i)
    assert abs(num / lam[name] - 1) < 1e-3
    low = np.sqrt(lam_e**2 + t_i**2 / 3)
    s = ANISO * HALF / num
    high = np.sqrt(lam_e**2 * np.tan(s) / s + 4 * t_i**2 / np.pi**2)
    assert low < num < high and num > 2 * t_i / np.pi
    M_all = transverse(e_i, t_i)[2][:-1, :-1]
    M_ch = transverse(e_i, t_i, lateral=0.0)[2][:-1, :-1]
    share = 1 - (vec @ M_ch @ vec) / (vec @ M_all @ vec)
    print(f"{name}: e_i = {e_i}, t_i = {t_i:.2f} nm, lambda = "
          f"{lam[name]:.3f} nm")
    print(f"  bounds {low:.3f} to {high:.3f} nm; 2t_i/pi = "
          f"{2*t_i/np.pi:.3f} nm; insulator share = {100*share:.1f} %")

# Trends at equal EOT and at equal physical thickness
scan = np.linspace(3.9, 60, 12)
same_eot = [numeric_mode(e, thickness(e))[0] for e in scan]
t_hf = thickness(FILMS["HfO2"])
same_t = [numeric_mode(e, t_hf)[0] for e in scan]
assert np.all(np.diff(same_eot) > 0) and np.all(np.diff(same_t) < 0)
print(f"SiO2 as thick as the HfO2 ({t_hf:.2f} nm): lambda = "
      f"{decay_length(E_OX, t_hf):.3f} nm")

# Causal control: remove only the lateral response of the insulator
k_off = brentq(lambda k: MEAN * k * np.tan(ANISO * k * HALF) - E_OX / EOT,
               1e-6, 0.999 * np.pi / (2 * ANISO * HALF))
for e_i in FILMS.values():
    off = numeric_mode(e_i, thickness(e_i), lateral=0.0)[0]
    assert abs(off * k_off - 1) < 1e-3
d_off = [field_solution(e, thickness(e), LENGTH, "linear",
                        lateral=0.0)[1][80] for e in (3.9, 20.0)]
assert abs(d_off[1] / d_off[0] - 1) < 1e-4
print(f"No lateral insulator field: lambda = {1/k_off:.3f} nm for all")
print(f"  drain response SiO2, HfO2 = {1000*d_off[0]:.2f}, "
      f"{1000*d_off[1]:.2f} mV/V")

# Device response with a linear potential drop along the insulator edge
v_th = const.k * TEMP / const.e
print("Linear edge potential, from the two-dimensional solution:")
resp, lines = {}, {}
for name in ("SiO2", "Al2O3", "HfO2"):
    e_i, t_i = FILMS[name], thickness(FILMS[name])
    x, line = field_solution(e_i, t_i, LENGTH, "linear")
    d = line[80]
    formula, amp = one_mode_response(e_i, t_i, LENGTH, "linear")
    assert abs(formula / d - 1) < 0.02  # higher modes are left out
    gate = field_solution(e_i, t_i, LENGTH, "linear", 0.0, 1.0)[1][80]
    assert abs(gate - (1 - 2 * d)) < 1e-6
    resp[name], lines[name] = d, line
    print(f"{name}: A = {amp:.3f}, d = {1000*d:.1f} mV/V "
          f"(one mode {1000*formula:.1f} mV/V)")
    print(f"  DIBL = {1000*d/gate:.1f} mV/V, swing = "
          f"{1000*np.log(10)*v_th/gate:.1f} mV/decade")
assert resp["SiO2"] < resp["Al2O3"] < resp["HfO2"]

# Insulator edge held at gate potential: the order depends on gate length
print("Insulator edge at gate potential:")
pinned = {}
for length in (6.0, 12.0):
    for name in ("SiO2", "HfO2"):
        e_i, t_i = FILMS[name], thickness(FILMS[name])
        pinned[name, length] = field_solution(e_i, t_i, length, "pinned")[1][80]
        if length == 12.0:
            formula = one_mode_response(e_i, t_i, length, "pinned")[0]
            assert abs(formula / pinned[name, length] - 1) < 0.06
    print(f"  L = {length:.0f} nm: d(SiO2) = {1000*pinned['SiO2', length]:.1f}"
          f", d(HfO2) = {1000*pinned['HfO2', length]:.1f} mV/V")
assert pinned["HfO2", 6.0] < pinned["SiO2", 6.0]
assert pinned["HfO2", 12.0] > pinned["SiO2", 12.0]

# HfO2 film that matches the decay length of the SiO2 device
t_match = brentq(lambda t: decay_length(20.0, t) - lam["SiO2"], 0.1, t_hf)
assert abs(numeric_mode(20.0, t_match)[0] / lam["SiO2"] - 1) < 1e-3
print(f"HfO2 matching lambda of SiO2: t_i = {t_match:.2f} nm, "
      f"EOT = {t_match*E_OX/20.0:.2f} nm")

# Neglected effects, sized for the same device
V_SRC, V_DS = 0.6, 0.5
fine = np.linspace(0, LENGTH, 20001)
print(f"Finite drain bias {V_DS} V, source {V_SRC} V above gate:")
drop = {}
for name in ("SiO2", "HfO2"):
    u = CubicSpline(x, lines[name])(fine)

    def barrier(v_ds):
        return np.min(V_SRC * u[::-1] + (V_SRC + v_ds) * u)
    small = (barrier(0.01) - barrier(0.0)) / 0.01
    assert abs(small / resp[name] - 1) < 0.02
    drop[name] = (barrier(V_DS) - barrier(0.0)) / V_DS
    print(f"  {name}: barrier lowering = {1000*drop[name]:.1f} mV/V")
assert drop["HfO2"] > drop["SiO2"]
GAP = 0.1
with_gap = [numeric_mode(e, thickness(e), gap=GAP)[0] for e in (3.9, 20.0)]
assert with_gap[1] > with_gap[0]
print(f"Extra {GAP} nm vacuum gap per face: lambda SiO2, HfO2 = "
      f"{with_gap[0]:.3f}, {with_gap[1]:.3f} nm")


def log_tunnel(mass, barrier_ev, width_nm):
    """log10 of the WKB transmission of a rectangular barrier."""
    kappa = np.sqrt(2 * mass * const.m_e * barrier_ev * const.e) / const.hbar
    return -2 * kappa * width_nm * 1e-9 / np.log(10)


for name, mass, height in (("SiO2", 0.5, 3.0), ("HfO2", 0.2, 1.5)):
    t_i = thickness(FILMS[name])
    print(f"{name} gate barrier {height} eV, mass {mass} (rough): "
          f"log10 T = {log_tunnel(mass, height, t_i):.1f}")
    print(f"  insulator field at {V_SRC} V = {10*V_SRC/t_i:.2f} MV/cm")
B_SD, M_CH, N_OFF = 0.3, 0.5, 1e10
print(f"Source-drain barrier {B_SD} eV, width {LENGTH/2:.0f} nm, mass {M_CH}: "
      f"log10 T = {log_tunnel(M_CH, B_SD, LENGTH/2):.1f}")
print(f"  thermal factor: log10 = {-B_SD/v_th/np.log(10):.1f}")
c_mobile = const.e * N_OFF * 1e4 / v_th
c_gates = 2 * E_OX * const.epsilon_0 / (EOT * 1e-9)
n_band = 2 * M_CH * const.m_e * const.k * TEMP / (np.pi * const.hbar**2) / 1e4
print(f"Off-state density {N_OFF:.0e} cm^-2: mobile/gate capacitance = "
      f"{100*c_mobile/c_gates:.2f} %")
print(f"  density / band density (two valleys) = {N_OFF/n_band:.1e}")
print("OK")
```

Printed output:

```
Channel: t_s = 0.65 nm, e_p = 15.0, e_n = 6.0 (rough)
EOT = 1.0 nm, gate length = 12.0 nm, T = 300.0 K
EOT-only decay length = 1.118 nm
SiO2: e_i = 3.9, t_i = 1.00 nm, lambda = 1.291 nm
  bounds 1.258 to 1.314 nm; 2t_i/pi = 0.637 nm; insulator share = 20.6 %
Al2O3: e_i = 9.0, t_i = 2.31 nm, lambda = 1.813 nm
  bounds 1.739 to 1.856 nm; 2t_i/pi = 1.469 nm; insulator share = 63.2 %
HfO2: e_i = 20.0, t_i = 5.13 nm, lambda = 3.421 nm
  bounds 3.165 to 3.452 nm; 2t_i/pi = 3.265 nm; insulator share = 90.8 %
TiO2: e_i = 60.0, t_i = 15.38 nm, lambda = 9.846 nm
  bounds 8.952 to 9.858 nm; 2t_i/pi = 9.794 nm; insulator share = 98.9 %
SiO2 as thick as the HfO2 (5.13 nm): lambda = 4.040 nm
No lateral insulator field: lambda = 1.157 nm for all
  drain response SiO2, HfO2 = 5.78, 5.78 mV/V
Linear edge potential, from the two-dimensional solution:
SiO2: A = 1.029, d = 9.9 mV/V (one mode 9.9 mV/V)
  DIBL = 10.1 mV/V, swing = 60.7 mV/decade
Al2O3: A = 0.953, d = 34.8 mV/V (one mode 34.8 mV/V)
  DIBL = 37.4 mV/V, swing = 64.0 mV/decade
HfO2: A = 0.854, d = 144.1 mV/V (one mode 143.5 mV/V)
  DIBL = 202.4 mV/V, swing = 83.6 mV/decade
Insulator edge at gate potential:
  L = 6 nm: d(SiO2) = 79.1, d(HfO2) = 42.2 mV/V
  L = 12 nm: d(SiO2) = 7.8, d(HfO2) = 16.1 mV/V
HfO2 matching lambda of SiO2: t_i = 1.77 nm, EOT = 0.35 nm
Finite drain bias 0.5 V, source 0.6 V above gate:
  SiO2: barrier lowering = 8.4 mV/V
  HfO2: barrier lowering = 120.0 mV/V
Extra 0.1 nm vacuum gap per face: lambda SiO2, HfO2 = 1.450, 3.431 nm
SiO2 gate barrier 3.0 eV, mass 0.5 (rough): log10 T = -5.5
  insulator field at 0.6 V = 6.00 MV/cm
HfO2 gate barrier 1.5 eV, mass 0.2 (rough): log10 T = -12.5
  insulator field at 0.6 V = 1.17 MV/cm
Source-drain barrier 0.3 eV, width 6 nm, mass 0.5: log10 T = -10.3
  thermal factor: log10 = -5.0
Off-state density 1e+10 cm^-2: mobile/gate capacitance = 0.90 %
  density / band density (two valleys) = 9.3e-04
OK
```
